# Error of the linear gated-plasmon formula at finite gate distance

## The system

A thin sheet of electrons lies in the plane \(z=0\) of a semiconductor. A metal gate, treated as a perfect conductor of unlimited extent, fills the plane \(z=d\). The sheet has equilibrium density \(n\) per area, effective mass \(m\) and no drift. A weak density wave \(n_1\propto e^{i(qx-\omega t)}\), with \(q>0\), runs along it.

The electrons are cold and collisionless, and retardation is neglected. The algebra uses atomic units, so the electron charge is \(-1\) and Poisson's equation for relative permittivity \(\kappa\) reads \(\nabla\cdot(\kappa\nabla\phi)=-4\pi\rho\).

## Part (a): from the potential to the frequency

**Question.** Write the potential in the sheet as \(\phi=-V(q)\,n_1\), where the minus sign comes from the electron charge. Express \(\omega\) through \(V(q)\).

**Answer.** The force on an electron is \((-1)\times(-\partial\phi/\partial x)=+\partial\phi/\partial x\). To first order in the wave, the products \(n_1v\) and \(v\,\partial v/\partial x\) drop out, which leaves

\[
\frac{\partial n_1}{\partial t}=-n\frac{\partial v}{\partial x},\qquad
m\frac{\partial v}{\partial t}=\frac{\partial\phi}{\partial x}.
\]

Differentiate the first equation in time and insert the second:

\[
\frac{\partial^2 n_1}{\partial t^2}=-\frac{n}{m}\frac{\partial^2\phi}{\partial x^2}
=\frac{nV}{m}\frac{\partial^2 n_1}{\partial x^2}.
\]

For the plane wave the left side is \(-\omega^2n_1\) and the right side is \(-(nV/m)q^2n_1\). Hence

\[
\omega^2=\frac{n q^2}{m}V(q).
\]

The gate and the dielectrics enter through \(V\) alone.

## Part (b): the full electrostatic frequency

**Question.** Let the permittivity be \(\kappa_b\) between sheet and gate and \(\kappa_s\) below the sheet. Find \(V(q)\), then specialise to \(\kappa_b=\kappa_s=\kappa\).

**Answer.** Away from the sheet, \(\phi=f(z)e^{i(qx-\omega t)}\) obeys Laplace's equation, so \(f''=q^2f\). The potential vanishes on the gate, decays far below, and is continuous at the sheet, where its amplitude is called \(A\):

\[
f=A\,\frac{\sinh q(d-z)}{\sinh qd}\quad(0<z<d),\qquad f=Ae^{qz}\quad(z<0).
\]

The sheet carries the charge density \(-n_1\delta(z)\). Integrating Poisson's equation across it gives, with \(n_1\) now denoting the amplitude,

\[
\kappa_b f'(0^+)-\kappa_s f'(0^-)=4\pi n_1 .
\]

Since \(f'(0^+)=-qA\coth qd\) and \(f'(0^-)=qA\),

\[
-qA(\kappa_b\coth qd+\kappa_s)=4\pi n_1 .
\]

Comparison with \(A=-Vn_1\) gives

\[
V=\frac{4\pi}{q(\kappa_s+\kappa_b\coth qd)}.
\]

For uniform permittivity, use

\[
1+\coth y=\frac{(e^y-e^{-y})+(e^y+e^{-y})}{e^y-e^{-y}}=\frac{2}{1-e^{-2y}} .
\]

Then

\[
V=\frac{2\pi}{\kappa q}\left(1-e^{-2qd}\right),\qquad
\omega_{\rm full}^2=\frac{2\pi nq}{\kappa m}\left(1-e^{-2qd}\right).
\]

The first term in \(V\) is the potential of the sheet without a gate. The second comes from its image, which has opposite charge and lies a distance \(2d\) away. For \(qd\gg1\) the image term vanishes and \(\omega\propto\sqrt q\), the ungated plasmon.

## Part (c): the linear formula and its error

**Question.** Derive the limit of small \(qd\), in which the frequency is proportional to \(q\). By how many percent of \(\omega_{\rm full}\) does this linear formula miss the full result at \(qd=0.3\)? Is the sign of the error the same at every \(qd\)?

**Answer.** For \(qd\ll1\), \(1-e^{-2qd}\approx2qd\), so \(V\approx4\pi d/\kappa\). This is the rule of a parallel-plate capacitor, applied separately at each point of the sheet. It gives

\[
\omega_{\rm lin}=q\sqrt{\frac{4\pi nd}{\kappa m}} .
\]

With \(n,m,\kappa,d\) and \(q\) the same in both formulas,

\[
\frac{\omega_{\rm lin}^2}{\omega_{\rm full}^2}
=\frac{4\pi ndq^2}{\kappa m}\cdot\frac{\kappa m}{2\pi nq(1-e^{-2qd})}
=\frac{2qd}{1-e^{-2qd}} .
\]

At \(qd=0.3\),

\[
\frac{\omega_{\rm lin}}{\omega_{\rm full}}=\sqrt{\frac{0.6}{0.4512}}=\sqrt{1.3298}=1.153 .
\]

The linear formula is therefore 15.3 % too high, relative to the full frequency. Relative to the linear value, the full frequency is 13.3 % lower.

The sign never changes. For \(x=2qd>0\), the curve \(e^{-x}\) lies above its tangent \(1-x\), so \(1-e^{-x}<x\) and the ratio exceeds one.

A series allows a check by hand. From \(1-e^{-x}=x(1-x/2+x^2/6-\dots)\),

\[
\frac{x}{1-e^{-x}}=1+\frac{x}{2}+\left(\frac14-\frac16\right)x^2+\dots
=1+\frac x2+\frac{x^2}{12}+\dots
\]

The square root follows from \(\sqrt{1+u}=1+u/2-u^2/8+\dots\):

\[
\frac{\omega_{\rm lin}}{\omega_{\rm full}}
=1+\frac x4+\left(\frac1{24}-\frac1{32}\right)x^2+\dots
=1+\frac{qd}{2}+\frac{(qd)^2}{24}+\dots
\]

At \(qd=0.3\) these terms give \(1+0.15+0.00375=1.1538\). The leading error is thus half of \(qd\):

| \(qd\) | linear formula above full |
|---|---|
| 0.05 | 2.5 % |
| 0.10 | 5.0 % |
| 0.30 | 15.3 % |
| 0.50 | 25.8 % |
| 1.00 | 52.1 % |

Within this model, an error of at most 5 % requires \(qd\) no larger than about 0.1, or a wavelength of at least about 63 gate distances. At \(qd=0.3\) the wavelength is only 21 gate distances.

The ratio was also found without the potential of part (b). Poisson's equation and the fluid equations were discretised with 64 points per wavelength and 8 cells between sheet and gate, and the frequency was taken from the eigenvalues. This gave 1.1537, against 1.1532 from the formula.

## Part (d): where the error comes from

**Question.** The capacitor rule assumes that all the field leaves the sheet on the gate side and that it is uniform up to the gate. Which assumption causes most of the error at \(qd=0.3\)?

**Answer.** The normal displacement leaving the sheet is proportional to \(\kappa qA\coth qd\) upwards and \(\kappa qA\) downwards. The upward share is

\[
s=\frac{\coth qd}{1+\coth qd}=\frac{1}{1+\tanh qd}=0.774 .
\]

For a given upward displacement \(D\), the full solution gives the sheet potential \(D\tanh(qd)/(\kappa q)\), whereas a uniform field would give \(Dd/\kappa\). The quotient is

\[
g=\frac{\tanh qd}{qd}=0.971 .
\]

It is below one because the normal field, proportional to \(\cosh q(d-z)\), weakens towards the gate. The two factors together account for the whole difference:

\[
sg=\frac{1}{qd(1+\coth qd)}=\frac{\omega_{\rm full}^2}{\omega_{\rm lin}^2}=0.752 .
\]

The field below the sheet is the main cause. If it is removed by letting \(\kappa_s\to0\), the factor \(g\) alone remains and the overestimate falls to \(1/\sqrt{0.971}-1=1.5\,\%\). The discretised equations, with the lower permittivity set to \(10^{-6}\) of the upper one, also give 1.5 %.

The expansions \(s\approx1-qd\) and \(g\approx1-(qd)^2/3\) show why: the escaping field acts in first order in \(qd\), the non-uniform barrier field in second order.

## Part (e): a gated GaAs channel

**Question.** Take \(m=0.067\), \(\kappa=12.9\), \(n=5\times10^{11}\ \mathrm{cm^{-2}}\), \(d=100\) nm and \(q=0.003\ \mathrm{nm^{-1}}\). Find both frequencies. With a mobility of \(10^5\ \mathrm{cm^2/Vs}\) at 77 K, is their difference larger than the width of the resonance?

**Answer.** Here \(qd=0.3\) and the wavelength is 2094 nm. One atomic unit of length is 0.05292 nm, so \(q=1.588\times10^{-4}\), \(d=1890\) and \(n=1.400\times10^{-5}\). Then

\[
\omega_{\rm lin}=1.588\times10^{-4}\sqrt{\frac{4\pi(1.400\times10^{-5})(1890)}{12.9\times0.067}}
=9.85\times10^{-5}.
\]

One atomic unit of energy is 27 211 meV, which gives

\[
\hbar\omega_{\rm lin}=2.68\ \mathrm{meV}\ (0.648\ \mathrm{THz}),\qquad
\hbar\omega_{\rm full}=\frac{2.679}{1.1532}=2.32\ \mathrm{meV}\ (0.562\ \mathrm{THz}).
\]

The difference is 0.356 meV.

Collisions add a friction force \(-mv/\tau\). The wave then responds as a damped oscillator, whose absorption is proportional to \(\omega^2/[(\omega_{\rm full}^2-\omega^2)^2+\omega^2/\tau^2]\). It falls to half its peak where \(|\omega_{\rm full}^2-\omega^2|=\omega/\tau\). The two such frequencies satisfy \(\omega_+^2-\omega_+/\tau=\omega_-^2+\omega_-/\tau\), so \(\omega_+-\omega_-=1/\tau\).

The mobility gives \(\tau=3.81\) ps, hence \(\omega_{\rm full}\tau=13.4\) and a width \(\hbar/\tau=0.173\) meV. The difference is about twice the width. Collisions between electrons, which do not enter the mobility directly, add roughly 0.02 to 0.03 meV and lower this ratio to about 1.8. With a mobility ten times lower the width would be 1.7 meV, and the difference would be hidden.

## Part (f): what the 15 percent does not include

**Question.** Estimate how thermal and Fermi motion, and a steady drift, change the frequency in part (e). Then judge the error of the linear formula against a more complete model.

**Answer.** Divide the electrons into streams with velocity \(u\) along \(x\) and density \(n_u\). In each stream the time derivative becomes \(-i(\omega-qu)\), so the equations of part (a) read

\[
(\omega-qu)\,\delta n_u=qn_u\,\delta v_u,\qquad
m(\omega-qu)\,\delta v_u=-q\phi .
\]

Eliminate \(\delta v_u\), sum over streams and use \(\phi=-Vn_1\):

\[
1=\frac{q^2V}{m}\sum_u\frac{n_u}{(\omega-qu)^2}.
\]

Expand for \(|qu|\ll\omega\). The term linear in \(u\) vanishes without drift, and to leading order

\[
\omega^2\approx\omega_{\rm full}^2+3q^2\langle u^2\rangle
=\omega_{\rm full}^2+\frac{3q^2\bar E}{m}.
\]

In the last step, \(m\langle u^2\rangle=\bar E\), the mean kinetic energy in the plane, because the two directions share it equally. At 77 K the Fermi distribution gives \(\bar E=12.4\) meV. The added term is 7 % of \(\omega_{\rm full}^2\) and raises the frequency by 3.5 %. Solving the collisionless response without the expansion also gives 3.5 %. Collisions between electrons, which are not negligible at 77 K, reduce this shift; it would be 2.3 % if they were much faster than the wave. For a rough collision rate \(\hbar/\tau_{ee}\approx1\) meV it is about 3.3 %.

If all streams gain the same velocity \(v_d\), then \(\omega-qu\) is restored by adding \(qv_d\) to \(\omega\). A drift of \(10^7\) cm/s shifts the frequency by 8.5 %, upwards for a wave travelling with the drift and downwards against it. The comparison in part (c) therefore refers to electrons at rest.

Three further corrections were estimated for the same channel:

- **Thickness, +1.5 %.** The charge profile was taken as \(z'^2e^{-bz'}\), with \(z'\) the depth below the barrier and \(b\) chosen to minimise the kinetic plus electrostatic energy without depletion charge. Its mean depth is 10.2 nm. This profile assumes a single subband. It also assumes an infinitely high barrier and a shape that does not respond to the wave, so +1.5 % is a high estimate. At 77 K some electrons occupy higher subbands, the wave function enters a 0.25 eV barrier, and the wave polarises the layer. With these effects the shift lies roughly between −0.4 and +0.6 % for depletion charges from \(10^{10}\) to \(10^{11}\ \mathrm{cm^{-2}}\).
- **Barrier permittivity, +2.8 %.** This follows from part (b) with \(\kappa_b=12.0\) and \(\kappa_s=12.9\). If the linear formula also uses 12.0, its overestimate for this pair is 16.3 %.
- **Non-parabolic band, −1.7 %.** A two-band estimate with a gap of 1.5 eV, taken at the zero-temperature Fermi energy, raises the mass by 3.5 %. Averaging over the 77 K distribution makes the rise about 4 % and the frequency shift about −2 %.

Multiplied together as if independent, the four corrections, drift excluded, raise the frequency by 6.2 %. The linear formula with \(\kappa=12.9\) then lies \(1.153/1.062-1\approx8.6\,\%\) above the corrected estimate. With the smaller thermal and thickness shifts and the larger mass shift mentioned above, this excess becomes 10 to 12 %, depending on how far collisions reduce the thermal shift. Exchange and correlation between the electrons are not included. Exchange alone, estimated for a thin sheet, would lower the frequency by about 0.7 % and bring the excess to 11 to 13 %. The reduction does not make the capacitor rule more accurate: effects missing from both formulas happen to offset part of its electrostatic error.

The parameters are rough typical values for a cooled GaAs heterostructure; 100 nm is a large gate distance for a short-gate transistor. The field needed to hold the charge, 0.070 MV/cm, is well below a rough breakdown field of 0.4 MV/cm. For a 0.25 eV barrier tilted by that field, the tunnelling factor is about \(e^{-32}\) for an electron at the band edge at the interface, and about \(e^{-20}\) to \(e^{-22}\) for the lowest subband, which lies 50 to 65 meV higher; motion in the plane does not help an electron through a flat barrier. The friction of part (e) lowers the frequency of a freely decaying wave by only 0.07 % and does not move the absorption peak. The retardation parameter \(\kappa\omega^2/(cq)^2\) is \(2\times10^{-4}\). Real devices also break the assumption of an unlimited gate. Gate edges and contacts help to select the allowed \(q\), and their effect is not estimated here. The 15 percent is thus the difference between two electrostatic formulas at the same \(q\), not a predicted discrepancy with a measured resonance. The numerical output lists the values of the main estimate; the alternative values at 77 K are rough side estimates.

## Computed values

```
q d = 0.3
1 - exp(-2qd) = 0.4512
(w_lin/w_full)^2 = 1.3298
w_lin/w_full, formula = 1.1532
w_lin/w_full, grid = 1.1537
w_lin/w_full, series to (qd)^2 = 1.1538
linear above full = 15.3 %
full below linear = 13.3 %
flux share to gate = 0.7744
barrier factor tanh(qd)/(qd) = 0.9710
product of both factors = 0.7520
grid overestimate, no field below = 1.5 %
overestimate at qd 0.05 = 2.5 %
overestimate at qd 0.10 = 5.0 %
overestimate at qd 0.50 = 25.8 %
overestimate at qd 1.00 = 52.1 %
GaAs mass = 0.067 m_e, kappa = 12.9
density = 5.0e+11 cm^-2
gate distance = 100 nm, q = 0.003 nm^-1
wavelength = 2094 nm
temperature = 77 K, mobility = 1e+05 cm2/Vs
full: 2.323 meV = 0.562 THz
linear: 2.679 meV = 0.648 THz
difference = 0.356 meV
Fermi energy = 17.9 meV
kT = 6.64 meV
mean kinetic energy = 12.4 meV
thermal/Fermi shift = +3.5 %
same, leading expansion = +3.5 %
mean channel depth = 10.2 nm
thickness shift = +1.5 %
barrier kappa = 12.0
barrier-kappa shift = +2.8 %
overestimate, barrier kappa in both = 16.3 %
band gap used = 1.5 eV, mass rise = 3.5 %
non-parabolic shift = -1.7 %
these four shifts together = +6.2 %
linear formula above that estimate = 8.6 %
collision time = 3.81 ps, w tau = 13.4
hbar/tau = 0.173 meV
collision shift = -0.07 %
drift speed = 1e+07 cm/s
drift shift = 8.5 %
retardation parameter = 2.0e-04
gate field = 0.070 MV/cm
rough breakdown field = 0.4 MV/cm
barrier height = 0.25 eV, tunnel exponent = 32
```
